# Why Hartree-Fock supercells and k-grids can disagree: the half-filled Hubbard chain: a program that tests the result

```python
# Half-filled Hubbard ring, Hartree-Fock. N sites, hopping t=1 (energy unit), repulsion U,
# eps_k=-2cos k, k=2 pi j/N; an M-site cell uses N/M K-points. Energies are per site.
# Under test: (a) all cells agree for the translation-symmetric state,
#   e_PM=-4/(N sin(pi/N))+U/4 for N=4n+2; (b) the Neel state n=1/2 +- (-1)^a m, D=U m,
#   E_k=sqrt(eps^2+D^2), 1=(U/2N) sum 1/E_k, e=F(D)=-<E>+U/4+D^2/U, lies below every state
#   of the ordinary one-site cell; (c) it needs U>Uc(N)=2N/sum 1/|eps_k|;
#   (d) a q=pi spin-spiral one-site cell reaches it; (e) the exact state is symmetric, lower.
import numpy as np
from itertools import combinations
from scipy.optimize import brentq
from scipy.special import ellipkm1, ellipe
from scipy.integrate import quad
pi = np.pi
rng = np.random.default_rng(1)
def eps(N): return -2*np.cos(2*pi*np.arange(N)/N)
def stag(M): return (-1.0)**np.arange(M)

def bloch(M, N):
    K = 2*pi*np.arange(N//M)/N
    A = np.zeros((len(K), M, M), complex)
    for a in range(M):
        A[:, a, (a+1) % M] += -np.exp(1j*K*M) if a == M-1 else -1.0
    return A + A.conj().transpose(0, 2, 1)

def fill(H, nel):  # density matrices of the nel lowest levels over all K
    w, c = np.linalg.eigh(H)
    occ = np.zeros(w.size)
    occ[np.argsort(w.ravel())[:nel]] = 1
    return np.einsum('kan,kn,kbn->kab', c, occ.reshape(w.shape), c.conj())

def determinant(h, N, U, vup, vdn):  # true energy of the determinant built in fields vup, vdn
    gu, gd = fill(h+np.diag(vup), N//2), fill(h+np.diag(vdn), N//2)
    nu, nd = [np.einsum('kaa->a', g).real/len(h) for g in (gu, gd)]
    e = np.einsum('kab,kba->', h, gu+gd).real/N + U*np.mean(nu*nd)
    return e, nu, nd, gu

def scf(M, N, U, nu, nd, mix=1.0, maxit=3000, need=True):
    h = bloch(M, N)
    for _ in range(maxit):
        e, a, b, gu = determinant(h, N, U, U*nd, U*nu)
        if max(abs(a-nu).max(), abs(b-nd).max()) < 1e-11:
            return e, a, b, gu
        nu, nd = nu+mix*(a-nu), nd+mix*(b-nd)
    assert not need, "no convergence"
    return e, a, b, gu
def scf_sym(M, N, U): return scf(M, N, U, np.full(M, .5), np.full(M, .5))
def scf_neel(M, N, U): return scf(M, N, U, .5+.2*stag(M), .5-.2*stag(M))

def best_one_site(N, U):  # enumeration over the number of up electrons
    c = np.concatenate([[0], np.cumsum(np.sort(eps(N)))])
    n = np.arange(N//2, N+1)
    e = (c[n]+c[N-n])/N + U*n*(N-n)/N**2
    return e.min(), n[e.argmin()]/N-.5, e

def spin_cell(N, U, q, mvec):  # one-site cell with spin-mixing fields and spiral vector q
    k = 2*pi*np.arange(N)/N
    h = np.zeros((N, 2, 2), complex)
    h[:, 0, 0], h[:, 1, 1] = -2*np.cos(k), -2*np.cos(k+q)
    x, y, z = mvec
    rho = np.array([[.5+z, x-1j*y], [x+1j*y, .5-z]])
    low = np.inf
    for _ in range(150):
        g = fill(h+U*(np.trace(rho)*np.eye(2)-rho), N)
        rho = g.mean(0)
        e = np.einsum('kab,kba->', h, g).real/N + U*np.linalg.det(rho).real
        low = min(low, e)
    return e, low, abs(rho[0, 1])

def F(D, N, U): return -np.mean(np.hypot(eps(N), D))+U/4+D*D/U
def gap(N, U): return brentq(lambda D: U/2*np.mean(1/np.hypot(eps(N), D))-1, 1e-9, U, xtol=1e-14)
def inv_E(D): return 2*ellipkm1(D*D/(4+D*D))/(pi*np.sqrt(4+D*D))
def avg_E(D): return 2/pi*np.sqrt(4+D*D)*ellipe(4/(4+D*D))
def neel_inf(U):
    D = brentq(lambda D: U/2*inv_E(D)-1, 1e-12, U, xtol=1e-15)
    return D, -avg_E(D)+U/4+D*D/U
def Uc(N): return 2/np.mean(1/abs(eps(N)))

U, N = 4.0, 30
print(f"input: t = 1 (energy unit), U = {U:.1f} t, N = {N} sites, half filling")
ring = np.linalg.eigvalsh(bloch(N, N)[0])
for M in (1, 2, 3, 5, 6):  # folding
    w = np.linalg.eigvalsh(bloch(M, N))
    assert abs(np.sort(w.ravel())-ring).max() < 1e-12
    for j in range(N//M):
        assert abs(w[j]-np.sort(-2*np.cos(2*pi*j/N+2*pi*np.arange(M)/M))).max() < 1e-12
ePM = -4/(N*np.sin(pi/N))+U/4
for M in (1, 2, 3, 5, 6, 30):
    e = scf_sym(M, N, U)[0]
    assert abs(e-ePM) < 1e-12
    print(f"symmetric start, M = {M:2d}, {N//M:2d} K-points: e = {e:.8f} t/site")
D = gap(N, U)
for M in (2, 6, 10, 30):
    e, nu, nd, g = scf_neel(M, N, U)
    assert abs(e-F(D, N, U)) < 1e-9 and abs((nu-.5)*stag(M)-D/U).max() < 1e-9
    assert abs(nu+nd-1).max() < 1e-9
    print(f"staggered start, M = {M:2d}, {N//M:2d} K-points: e = {e:.8f} t/site, m = {nu[0]-.5:.6f}")
eAF = e
print(f"N = 30: Delta = {D:.6f} t, <E_k> = {np.mean(np.hypot(eps(N), D)):.6f} t, Delta^2/U = {D*D/U:.6f} t")
# k-space structure of the ring density matrices
W = np.exp(2j*pi*np.outer(np.arange(N), np.arange(N))/N)/np.sqrt(N)
gk = W.conj().T@g[0]@W
Ek = np.hypot(eps(N), D)
ref = np.diag(.5-eps(N)/(2*Ek))+np.roll(np.diag(D/(2*Ek)), N//2, axis=1)
assert abs(gk-ref).max() < 1e-8
gs = W.conj().T@scf_sym(N, N, U)[3][0]@W
assert abs(gs-np.diag(np.diag(gs))).max() < 1e-12
print(f"Neel gamma(k,k+pi): {gk[0, 15].real:.6f} at k = 0, {gk[7, 22].real:.6f} at k = 14 pi/30")
for Dt in (0.3, 1.0, 2.5):  # variational identity away from self-consistency
    e, nu, nd, _ = determinant(bloch(N, N), N, U, -Dt*stag(N), Dt*stag(N))
    assert abs(e-(F(Dt, N, U)-U*(nu[0]-.5-Dt/U)**2)) < 1e-12
# ordinary cell with its moment along any axis never beats the enumeration; spiral cell reaches Neel
e1 = best_one_site(N, U)[0]
lows = []
for s in np.linspace(0.005, 0.45, 12):
    v = rng.normal(size=3)
    lows.append(spin_cell(N, U, 0.0, s*v/np.linalg.norm(v))[1])
assert min(lows) > e1-1e-12 and abs(min(lows)-e1) < 1e-10 and abs(e1-ePM) < 1e-12
es, _, ms = spin_cell(N, U, pi, (.2, 0, 0))
assert abs(es-eAF) < 1e-9 and abs(ms-D/U) < 1e-8
print(f"one-site cell q = 0, lowest of 12 starts with randomly oriented moment: e = {min(lows):.8f} t/site")
print(f"one-site spiral cell q = pi: e = {es:.8f} t/site, in-plane m = {ms:.6f}")
for n in range(4, 102, 2):
    assert scf_neel(2, n, U)[0] < best_one_site(n, U)[0]-0.1
for n in (6, 10, 30, 102, 1002):
    a, b = best_one_site(n, U)[0], scf_neel(2, n, U)[0]
    print(f"N = {n:4d}: one-site {a:.8f}, two-site {b:.8f}, difference {a-b:.8f} t/site")
Dinf, einf = neel_inf(U)
assert abs(b-einf) < 1e-9 and abs(a-(-4/pi+U/4)) < 1e-5
print(f"N = inf : one-site {-4/pi+U/4:.8f}, two-site {einf:.8f}, difference {-4/pi+U/4-einf:.8f} t/site")
mu = 4/(4+Dinf**2)
print(f"N = inf: Delta = {Dinf:.6f} t, m = {Dinf/U:.6f}, gap 2 Delta = {2*Dinf:.6f} t")
print(f"N = inf: mu = {mu:.6f}, K(mu) = {ellipkm1(1-mu):.6f}, E(mu) = {ellipe(mu):.6f}, <E_k> = {avg_E(Dinf):.6f} t")
for d in (0.015, Dinf, 5.0):  # elliptic forms against quadrature
    opt = dict(limit=300, epsabs=1e-12, epsrel=1e-11)
    assert abs(2/pi*quad(lambda k: 1/np.hypot(2*np.cos(k), d), 0, pi/2, **opt)[0]-inv_E(d)) < 1e-8
    assert abs(2/pi*quad(lambda k: np.hypot(2*np.cos(k), d), 0, pi/2, **opt)[0]-avg_E(d)) < 1e-8
# polarized one-site states
mm = np.arange(501, 1003)/1002-.5
assert abs(best_one_site(1002, U)[2]-(-4/pi*np.cos(pi*mm)+U*(.25-mm**2))).max() < 2e-5
assert best_one_site(1002, 5.08)[1] == 0 and best_one_site(1002, 5.11)[1] == .5
print(f"one-site paramagnet-ferromagnet switch 16/pi: U = {16/pi:.6f} t")
for u in np.linspace(1, 30, 59):
    assert neel_inf(u)[1] < min(-4/pi+u/4, 0)-1e-6
a8, m8, _ = best_one_site(N, 8.0)
b8 = scf_neel(2, N, 8.0)
assert m8 == .5 and abs(a8) < 1e-12 and b8[0] < a8-.1
print(f"U = 8 t, N = 30: one-site best e = {abs(round(a8, 9)):.6f} t/site at m = {m8:.2f}")
print(f"U = 8 t, N = 30: paramagnet {scf_sym(1, N, 8.0)[0]:.6f}, Neel {b8[0]:.6f} t/site, m = {b8[1][0]-.5:.6f}")
D1, e1u = neel_inf(1.0)
gain = -4/pi+.25-e1u
assert abs(D1/(8*np.exp(-2*pi))-1) < 1e-3 and abs(gain/(D1**2/(4*pi))-1) < 3e-3
print(f"U = 1 t, N = inf: Delta = {D1:.6f} t, 8 exp(-2 pi t/U) = {8*np.exp(-2*pi):.6f} t")
print(f"U = 1 t, N = inf: gain = {gain:.4e}, Delta^2/(4 pi) = {D1**2/(4*pi):.4e} t/site")
assert abs(neel_inf(100.)[1]/(-2/100)-1) < 1e-3
print(f"U = 100 t: e = {neel_inf(100.)[1]:.6f} t/site, -2t^2/U = {-2/100:.6f} t/site")
# finite-grid threshold
for n in (6, 10, 30, 102):
    d = 1e-5
    resp = determinant(bloch(2, n), n, 0, -d*stag(2), d*stag(2))[1][0]-.5
    assert abs(d/resp/Uc(n)-1) < 1e-6
    assert abs(scf_neel(2, n, .9*Uc(n))[1][0]-.5) < 1e-8
    assert scf_neel(2, n, 1.1*Uc(n))[1][0]-.5 > 1e-2
    asym = 2*pi/(np.log(4*n/pi)+np.euler_gamma)
    assert abs(asym/Uc(n)-1) < .2/n**2
    print(f"N = {n:3d}: Uc = {Uc(n):.6f} t, asymptotic form {asym:.6f} t")
for n in (6, 30):
    a, b = scf_sym(1, n, 2.0)[0], scf_neel(2, n, 2.0)
    assert (abs(a-b[0]) < 1e-10) == (n == 6)
    print(f"U = 2 t, N = {n:2d}: one-site {a:.8f}, two-site {b[0]:.8f} t/site, m = {abs(b[1][0]-.5):.6f}")
# six-site ring: random collinear starts and exact diagonalization
L = 6
e6 = scf_neel(2, L, U)[0]
r = [scf(L, L, U, rng.random(L), rng.random(L), .5, 600, False)[0] for _ in range(20)]
assert min(r) > e6-1e-9 and abs(min(r)-e6) < 1e-8
st = [sum(1 << i for i in c) for c in combinations(range(L), L//2)]
ix = {s: i for i, s in enumerate(st)}
T = np.zeros((len(st), len(st)))
for s in st:
    for i in range(L):
        j = (i+1) % L
        if (s >> i & 1) != (s >> j & 1):
            lo, hi = min(i, j), max(i, j)
            between = bin((s >> (lo+1)) & ((1 << (hi-lo-1))-1)).count('1')
            T[ix[s ^ (1 << i) ^ (1 << j)], ix[s]] = -(-1)**between
I = np.eye(len(st))
H0 = np.kron(T, I)+np.kron(I, T)
assert abs(np.linalg.eigvalsh(H0)[0]/L-scf_sym(1, L, 0.0)[0]) < 1e-10
occ = np.array([[s >> i & 1 for i in range(L)] for s in st], float)
w, v = np.linalg.eigh(H0+U*np.diag((occ@occ.T).ravel()))
psi = v[:, 0].reshape(len(st), len(st))
P = [ix[((s << 1) | (s >> (L-1))) & ((1 << L)-1)] for s in st]  # no sign for 3 fermions per spin
overlap = np.sum(psi*psi[np.ix_(P, P)])
sz = .5*(occ[:, None, :]-occ[None, :, :])
p = psi**2
mom = np.einsum('ab,abi->i', p, sz)
corr = np.sum(p*sz[:, :, 0]*sz[:, :, 1])
assert w[1]-w[0] > 1e-2 and abs(abs(overlap)-1) < 1e-10 and abs(mom).max() < 1e-10
assert w[0]/L < e6 and corr < 0
print(f"N = 6, U = 4 t: lowest of 20 random HF starts {min(r):.6f}, exact {w[0]/L:.6f} t/site")
print(f"N = 6 exact: first excitation {w[1]-w[0]:.6f} t, |<psi|T|psi>| = {abs(overlap):.6f}")
print(f"N = 6 exact: max |<Sz_a>| = {round(abs(mom).max(), 9):.6f}, <Sz_0 Sz_1> = {corr:.6f}")
print("PASS")
```

Printed output:

```
input: t = 1 (energy unit), U = 4.0 t, N = 30 sites, half filling
symmetric start, M =  1, 30 K-points: e = -0.27556963 t/site
symmetric start, M =  2, 15 K-points: e = -0.27556963 t/site
symmetric start, M =  3, 10 K-points: e = -0.27556963 t/site
symmetric start, M =  5,  6 K-points: e = -0.27556963 t/site
symmetric start, M =  6,  5 K-points: e = -0.27556963 t/site
symmetric start, M = 30,  1 K-points: e = -0.27556963 t/site
staggered start, M =  2, 15 K-points: e = -0.46910524 t/site, m = 0.384482
staggered start, M =  6,  5 K-points: e = -0.46910524 t/site, m = 0.384482
staggered start, M = 10,  3 K-points: e = -0.46910524 t/site, m = 0.384482
staggered start, M = 30,  1 K-points: e = -0.46910524 t/site, m = 0.384482
N = 30: Delta = 1.537928 t, <E_k> = 2.060411 t, Delta^2/U = 0.591305 t
Neel gamma(k,k+pi): 0.304789 at k = 0, 0.495444 at k = 14 pi/30
one-site cell q = 0, lowest of 12 starts with randomly oriented moment: e = -0.27556963 t/site
one-site spiral cell q = pi: e = -0.46910524 t/site, in-plane m = 0.384482
N =    6: one-site -0.33333333, two-site -0.47272033, difference 0.13938700 t/site
N =   10: one-site -0.29442719, two-site -0.46919653, difference 0.17476934 t/site
N =   30: one-site -0.27556963, two-site -0.46910524, difference 0.19353561 t/site
N =  102: one-site -0.27344087, two-site -0.46910524, difference 0.19566437 t/site
N = 1002: one-site -0.27324163, two-site -0.46910524, difference 0.19586361 t/site
N = inf : one-site -0.27323954, two-site -0.46910524, difference 0.19586570 t/site
N = inf: Delta = 1.537928 t, m = 0.384482, gap 2 Delta = 3.075855 t
N = inf: mu = 0.628415, K(mu) = 1.981512, E(mu) = 1.282823, <E_k> = 2.060411 t
one-site paramagnet-ferromagnet switch 16/pi: U = 5.092958 t
U = 8 t, N = 30: one-site best e = 0.000000 t/site at m = 0.50
U = 8 t, N = 30: paramagnet 0.724430, Neel -0.246097 t/site, m = 0.469268
U = 1 t, N = inf: Delta = 0.014938 t, 8 exp(-2 pi t/U) = 0.014940 t
U = 1 t, N = inf: gain = 1.7760e-05, Delta^2/(4 pi) = 1.7758e-05 t/site
U = 100 t: e = -0.019998 t/site, -2t^2/U = -0.020000 t/site
N =   6: Uc = 2.400000 t, asymptotic form 2.406853 t
N =  10: Uc = 2.011208 t, asymptotic form 2.012961 t
N =  30: Uc = 1.488807 t, asymptotic form 1.488914 t
N = 102: Uc = 1.154195 t, asymptotic form 1.154201 t
U = 2 t, N =  6: one-site -0.83333333, two-site -0.83333333 t/site, m = 0.000000
U = 2 t, N = 30: one-site -0.77556963, two-site -0.78264119 t/site, m = 0.169072
N = 6, U = 4 t: lowest of 20 random HF starts -0.472720, exact -0.611451 t/site
N = 6 exact: first excitation 0.770325 t, |<psi|T|psi>| = 1.000000
N = 6 exact: max |<Sz_a>| = 0.000000, <Sz_0 Sz_1> = -0.108857
PASS
```
